# Laminate conductivity tensor and bending of heat flux by tilted layers

## Premises and conventions

I take an unbounded periodic stack of two kinds of plane layer. Layer $i$ ($i=1,2$) has thickness $d_i$ and a uniform, isotropic conductivity $k_i>0$ that does not depend on temperature. The period is $L=d_1+d_2$, and it contains two interfaces.

The unit vector $\mathbf n$ is normal to the layers, with coordinate $y$. The unit vector $\mathbf t$ lies in the layers, with coordinate $x$, and I choose it so that the mean temperature gradient lies in the plane of $\mathbf t$ and $\mathbf n$.

My physical premises are:

1. The state is steady, without heat sources, and Fourier's law $\mathbf q=-k_i\nabla T$ holds inside each layer.
2. The normal flux $q_n$ is continuous across each interface.
3. Each interface has the same resistance per area $R\ge 0$, so that $T(y^-)-T(y^+)=R\,q_n$.
4. The temperature gradient is uniform inside each layer.

I write $\mathbf g=-\nabla T$ for the local negative gradient, $\mathbf G$ for its mean including the interface jumps, and $\mathbf Q$ for the volume mean of $\mathbf q$.

## Local fields

By premise 4, $q_n$ is uniform within each layer. By premise 2 it then has one value throughout the stack. Fourier's law gives the normal part of the negative gradient in layer $i$:

$$g_{n,i}=\frac{q_n}{k_i}.$$

For the tangential part I differentiate the jump condition along the interface. Its right-hand side $Rq_n$ does not depend on $x$, so

$$\partial_xT(y^-)-\partial_xT(y^+)=0.$$

The tangential component $g_t$ is therefore also common to all layers.

These fields do form a solution. In each layer I can write

$$T=-g_t\,x-\frac{q_n}{k_i}\,y+\text{const},$$

which is linear and satisfies $\nabla^2T=0$. The constant of each successive layer is fixed by the jump $Rq_n$ at the interface before it, and the same constant serves at every $x$ because $g_t$ is common.

## From local fields to the tensor

**Along the layers.** The tangential gradient is common, so $G_t=g_t$. The tangential flux is $k_ig_t$ in layer $i$, and I weight it by thickness:

$$Q_t=\frac{d_1k_1g_t+d_2k_2g_t}{L}=k_\parallel G_t,\qquad k_\parallel=\frac{d_1k_1+d_2k_2}{L}.$$

**Across the layers.** The normal flux is common, so $Q_n=q_n$. The temperature drop over one period is the sum of two layer drops and two interface drops:

$$L\,G_n=q_n\left(\frac{d_1}{k_1}+\frac{d_2}{k_2}+2R\right).$$

Solving for the flux gives

$$Q_n=k_\perp G_n,\qquad k_\perp=\frac{L}{d_1/k_1+d_2/k_2+2R}.$$

The layers are isotropic, so the second in-plane direction also has conductivity $k_\parallel$. With $I$ the unit tensor, I can combine the components as

$$\boxed{\;\mathbf Q=K\mathbf G,\qquad K=k_\parallel\,(I-\mathbf n\mathbf n^{T})+k_\perp\,\mathbf n\mathbf n^{T}\;}$$

The mean $\mathbf Q$ also gives the mean flux through an oblique plane. Such a plane cuts the two kinds of layer in the area shares $d_1/L$ and $d_2/L$ over whole periods, which are the weights used above.

## Which conductivity is larger

I define $a=k_\parallel/k_\perp$ and multiply out:

$$a=\frac{(d_1k_1+d_2k_2)(d_1/k_1+d_2/k_2+2R)}{L^2}.$$

The terms without $R$ in the numerator are

$$d_1^2+d_2^2+d_1d_2\left(\frac{k_1}{k_2}+\frac{k_2}{k_1}\right)=L^2+\frac{d_1d_2(k_1-k_2)^2}{k_1k_2}.$$

Hence

$$a=1+\frac{d_1d_2(k_1-k_2)^2}{L^2k_1k_2}+\frac{2Rk_\parallel}{L}.$$

Both added terms are non-negative, so $k_\parallel\ge k_\perp$. Equality requires $k_1=k_2$ and $R=0$. From here on I take $a>1$.

## Angle between flux and negative gradient

Let $\mathbf G$ make the angle $\theta$ with the layers, $0\le\theta\le\pi/2$, with $\mathbf t$ and $\mathbf n$ directed so that $G_t,G_n\ge0$. Then

$$\mathbf G=G(\cos\theta,\sin\theta),\qquad \mathbf Q=G(k_\parallel\cos\theta,\;k_\perp\sin\theta).$$

If $\psi$ is the angle of $\mathbf Q$ with the layers, then for $\theta<\pi/2$

$$\tan\psi=\frac{\tan\theta}{a}.$$

Since $a>1$, I have $\psi\le\theta$: the flux turns toward the layers. The bending angle is $\varphi=\theta-\psi$. With $s=\tan\theta$, the subtraction formula for the tangent gives

$$\tan\varphi=\frac{s-s/a}{1+s^2/a}=\frac{(a-1)\,s}{a+s^2}.$$

At $\theta=0$ and $\theta=\pi/2$ the vectors are parallel and $\varphi=0$. For $0<\theta<\pi/2$ I divide numerator and denominator by $s$:

$$\tan\varphi=\frac{a-1}{s+a/s}.$$

The denominator can be written as a square plus a constant:

$$s+\frac as=\left(\sqrt s-\sqrt{\frac as}\right)^2+2\sqrt a\;\ge\;2\sqrt a.$$

It is smallest when $s=\sqrt a$. Because $\mathbf G\cdot\mathbf Q>0$, $\varphi$ lies below $\pi/2$, where the tangent increases with angle. The largest tangent therefore belongs to the largest angle:

$$\tan\theta_*=\sqrt{\frac{k_\parallel}{k_\perp}},\qquad \tan\varphi_{\max}=\frac{a-1}{2\sqrt a}.$$

To convert to the sine I use a right triangle with legs $a-1$ and $2\sqrt a$. Its hypotenuse is $\sqrt{(a-1)^2+4a}=a+1$, so

$$\boxed{\;\sin\varphi_{\max}=\frac{a-1}{a+1}=\frac{k_\parallel-k_\perp}{k_\parallel+k_\perp}\;}$$

At this maximum $\tan\psi=1/\sqrt a=1/\tan\theta_*$, hence $\psi=\pi/2-\theta_*$. The gradient and the flux then lie symmetrically about the direction at $\pi/4$ to the layers.

## Tilted axes

I now use fixed axes $X,Y$ and tilt the layers by $\beta$ from $X$, with $0<\beta<\pi/2$:

$$\mathbf t=(\cos\beta,\sin\beta),\qquad \mathbf n=(-\sin\beta,\cos\beta).$$

Inserting these vectors into $K=k_\parallel\mathbf t\mathbf t^T+k_\perp\mathbf n\mathbf n^T$, restricted to the $XY$ plane, gives

$$K=\begin{pmatrix}k_\parallel\cos^2\beta+k_\perp\sin^2\beta & (k_\parallel-k_\perp)\sin\beta\cos\beta\\ (k_\parallel-k_\perp)\sin\beta\cos\beta & k_\parallel\sin^2\beta+k_\perp\cos^2\beta\end{pmatrix}.$$

If $\mathbf G$ points along $X$, the transverse flux is $Q_Y=K_{YX}G$, and

$$\frac{Q_Y}{Q_X}=\frac{(a-1)\tan\beta}{a+\tan^2\beta}.$$

This is the earlier $\tan\varphi$ with $\theta=\beta$. For $\beta=\pi/4$ it becomes

$$\tan\varphi_{\pi/4}=\frac{k_\parallel-k_\perp}{k_\parallel+k_\perp}=\sin\varphi_{\max}.$$

The same fraction thus gives the tangent of the bend at $\pi/4$ and the sine of the largest bend.

## Illustration: copper and stainless steel sheets

I model alternating copper and stainless steel sheets, each 0.5 mm thick, tilted at 45° to $X$. I assume conductivities $k_1=$ 400 W/(m K) for the copper and $k_2=$ 15 W/(m K) for the steel, and an assumed interface resistance $R=$ 10 K mm²/W. I prescribe a mean negative gradient of 1 K/mm along $X$. The numbers below belong to this model.

The principal conductivities and their ratio are

- $k_\parallel=$ 208 W/(m K),
- $k_\perp=$ 18.3 W/(m K),
- $a=$ 11.3.

At the given tilt the flux components are $Q_X=$ 11.3 W/cm² and $Q_Y=$ 9.46 W/cm². The flux is therefore bent by 40.0° from the negative gradient, toward the sheets.

I check the normal direction by adding the temperature drops over one period. The copper takes 0.0162 K, the steel 0.432 K and the two interfaces together 0.259 K. Their sum is 0.707 K, equal to $LG\sin\beta$. The steel takes more than the other two contributions combined.

With $R=0$ and the other parameters unchanged, the bend would be 37.1°. The interface resistance increases it because it lowers $k_\perp$ and leaves $k_\parallel$ unchanged.

The largest bend available with the assumed $R$ is 56.9°. It occurs when the negative gradient makes an angle of 73.5° with the sheets.